Appendix. Residual seam radius from precursor starvation in tungsten CVD

A.1 Premises and notation

A blind cylindrical via of depth L and initial radius r₀ is filled with tungsten by chemical vapour deposition (CVD) through the overall reaction

WF₆ + 3 H₂ → W + 6 HF.   (A1)

The coordinate z runs along the axis from the mouth, z = 0, to the bottom, z = L, and a prime denotes ∂/∂z. The open radius at time t is r(z, t). The molar concentration of WF₆ is c(z, t), and Φ(z, t) is its net molar flow through a cross-section, counted positive toward the bottom. R_g is the molar gas constant, k_B is Boltzmann's constant and m is the mass of a WF₆ molecule. The results hold under the following premises.

P1. The gas is ideal and shares a uniform temperature T with the walls. The WF₆ partial pressure at the mouth is held at p. The concentration there and the mean speed of the Maxwell distribution are

c₀ = p/(R_g T),   v̄ = √[8 k_B T/(π m)].   (A2)

P2. Transport is free-molecular: molecules collide with the wall and not with one another. A molecule that does not react leaves the wall thermalised and with a cosine angular distribution.

P3. The pore is slender and transport is local. The flow through a cross-section is that of an infinitely long cylinder of the local radius carrying the local concentration gradient. The flux leaving the wall is related to the local concentration as in equilibrium.

P4. The reaction is of zero order. The sidewall consumes WF₆ at a constant molar flux J per unit area wherever c > 0, whatever the pressures of H₂ and HF. A stretch of wall along which c = 0 consumes nothing.

P5. The sidewall dominates the consumption. The bottom takes up no WF₆, so Φ(L) = 0, and the planes of the mouth and the bottom are held fixed.

P6. Each molecule consumed adds one tungsten atom to a dense, continuous film of molar volume Ω. A reacting wall therefore advances at the speed G = ΩJ.

P7. The gas is quasi-steady: at each instant c takes the steady profile that belongs to the shape of the pore at that instant.

A.2 Knudsen flow along the pore

Let ψ(z) be the molar flux leaving unit area of the wall. By P3 it is given by the equilibrium relation of kinetic theory,

ψ = c v̄/4.   (A3)

Under the cosine law the intensity, meaning the flow per unit solid angle and per unit area normal to the ray, is the same in all directions. The cosine integrates to π over a hemisphere, so this intensity is ψ/π. By P2 it is unchanged along a ray until the ray meets the wall again.

Take a point in the cross-section at depth z, and a direction of flight with polar angle θ from the +z axis and azimuth φ. Traced backward, the ray meets the wall after a distance b measured in the plane of the cross-section. This distance depends on the point and on φ, but not on θ. The ray started at depth z − b cot θ, and by P3 it carries the intensity (ψ − ψ′ b cot θ)/π. Weighting with cos θ and integrating over the solid angle gives the net axial flux density at the point,

j = (1/π) ∫₀^(2π) dφ ∫₀^π (ψ − ψ′ b cot θ) cos θ sin θ dθ = −(ψ′/2) ∫₀^(2π) b dφ.   (A4)

The term in ψ has dropped out because cos θ sin θ integrates to zero between 0 and π. The term in ψ′ contains the integral of cos²θ, which is π/2.

The flow Φ is the integral of j over the cross-section. At fixed φ, divide the disc into chords parallel to the projected direction of flight. The chord at distance y from the axis has length w = 2√(r² − y²). Along it b runs from 0 to w, so it contributes w²/2. With y running from −r to r,

∫ b dA = ∫ 2(r² − y²) dy = 8r³/3.   (A5)

This value is independent of φ, and the azimuthal integral supplies a factor 2π. Hence Φ = −(8π/3) r³ ψ′, and with (A3)

Φ = −(2π/3) r³ v̄ c′ = −π r² D c′,   D = 2 r v̄/3.   (A6)

Equation (A6) is Fick's law with the Knudsen diffusion coefficient D of a cylinder.

A.3 Mass balance and wall motion

A cylindrical slice of length dz has the wall area 2πr dz. By P7 no gas accumulates in it, so the flow falls across the slice by the amount that its wall consumes. By P4,

Φ′ = −2π r J where c > 0,   Φ′ = 0 along a stretch where c = 0.   (A7)

Thus Φ does not increase with depth. Since it vanishes at the bottom, it is nowhere negative, and (A6) then gives c′ ≤ 0. The region in which c > 0 is therefore a single interval that begins at the mouth. We call it the supplied zone and denote its length by ℓ, with ℓ ≤ L.

By P6, every part of the wall that has lain in the supplied zone since t = 0 has the same radius,

a(t) = r₀ − G t.   (A8)

We construct the solution with r = a(t) throughout the supplied zone. This is consistent if ℓ does not increase with time, for then each point now in the zone has been in it from the start. The solution found below has that property.

A.4 Uniform growth and the critical radius

Suppose first that the whole via is supplied, so that ℓ = L and the pore is a cylinder of radius a. Integrating (A7) from z to L with Φ(L) = 0 gives

Φ(z) = 2π a J (L − z).   (A9)

The flow at each depth equals the consumption of all the wall below it. Inserting (A9) in (A6) gives c′ = −3J(L − z)/(a² v̄), and a second integration with c(0) = c₀ gives

c(z) = c₀ − [3J/(a² v̄)] (L z − z²/2).   (A10)

The concentration is lowest at the bottom, where

c(L) = c₀ − 3 J L²/(2 a² v̄).   (A11)

The demand of the wall in (A9) is proportional to a, while the flow per unit gradient in (A6) is proportional to a³. The concentration drop needed to feed the wall therefore grows as 1/a² while the pore narrows. As long as c(L) > 0, the depletion has no effect on the growth rate, by P4, and the film remains uniform in thickness.

Uniform growth ends when c(L) reaches zero, because at any smaller radius (A11) would require a negative concentration. Setting c(L) = 0, solving for a and using c₀ = p/(R_g T) gives the critical radius

r_c = L √[3 J R_g T/(2 v̄ p)].   (A12)

It is convenient to define the dimensionless ratio

ε = r_c/L = √[3J/(2 v̄ c₀)],   (A13)

and to write (A11) as c(L) = c₀(1 − r_c²/a²). The bottom has lost a quarter of the mouth concentration at a = 2r_c and all of it at a = r_c.

The initial radius does not appear in (A12). It decides whether there is a uniform stage at all. If r₀ > r_c, that stage lasts until t_c = (r₀ − r_c)/G. If r₀ < r_c, the lower part of the via is starved from the start.

A.5 Retreat of the supplied zone

For a < r_c the supplied zone ends at a front z = ℓ above the bottom. Beyond the front c = 0 and the wall consumes nothing, so the flow there equals its value at the bottom, which is zero. Concentration and flow are continuous, and the two conditions at the front are c(ℓ) = 0 and Φ(ℓ) = 0.

The condition on Φ is the one used to obtain (A9), with ℓ in place of L. Equations (A9) and (A10) therefore hold in the supplied zone with the same replacement. The condition on c then reads c₀ = 3Jℓ²/(2a²v̄), which fixes ℓ. Substituting this back into the profile gives

ℓ = a/ε = L a/r_c,   c(z) = c₀ (1 − z/ℓ)² for 0 ≤ z ≤ ℓ.   (A14)

At a = r_c this solution joins the uniform one. Afterward ℓ decreases in proportion to a, so the front moves toward the mouth at the constant speed G/ε. The supplied zone never lengthens, as Section A.3 required. Its ratio of radius to length stays equal to ε, so the slenderness demanded by P3 amounts to ε ≪ 1 throughout this stage.

A.6 The residual void

The wall at depth z grows until the front passes it, and it receives no WF₆ afterward. The front passes when ℓ = z, that is, when a = εz. For r₀ ≥ r_c the final radius at depth z is therefore

r_f(z) = ε z = r_c z/L.   (A15)

The mouth, which stays supplied, closes at t_f = r₀/G. The void sealed in at that moment is a cone with its apex at the mouth and its base at the bottom. Its largest radius, which we call the residual seam radius, is the critical radius r_c of (A12). For r₀ < r_c the wall below z = r₀/ε never grows, and r_f is the smaller of εz and r₀. The rest of this appendix takes r₀ > r_c.

The volume of the void is

V = ∫₀^L π (εz)² dz = π r_c² L/3.   (A16)

The amount of WF₆ admitted gives the same volume. After t_c the flow through the mouth is Φ(0) = 2πaJℓ = 2πa²J/ε. In a time dt it deposits the volume ΩΦ(0) dt, while the radius falls by ΩJ dt. The volume deposited between a = r_c and a = 0 is thus the integral of 2πa²/ε over a, which is 2πr_c²L/3. Subtracting it from the volume πr_c²L that was open at t_c leaves (A16).

The void occupies the fraction (r_c/r₀)²/3 of the original via. The step coverage, defined as the final sidewall thickness at the bottom divided by that at the mouth, is 1 − r_c/r₀.

Equation (A12) can also be read as a limit on the deposition rate. The seam radius stays at or below a prescribed value r_max if

J ≤ 2 v̄ p r_max²/(3 R_g T L²).   (A17)

Since t_f = r₀/(ΩJ), the time to closure then obeys

t_f ≥ 3 r₀ R_g T L²/(2 v̄ p Ω r_max²).   (A18)

At fixed temperature and depth, halving the seam radius takes either four times the WF₆ pressure at the same J, or a quarter of J and four times the deposition time at the same pressure.

A.7 Conditions implied by the premises

Consumption at the bottom. To measure the effect of P5, let the bottom also consume the flux J, with L still fixed and the transport law unchanged. The flow (A9) gains the constant term πa²J, and the integration that led to (A11) now gives c(L) = c₀[1 − ε²(L²/a² + L/a)]. This vanishes when a² − ε²La − ε²L² = 0. The positive root is

r_b = r_c [ε/2 + √(1 + ε²/4)].   (A19)

The square root lies between 1 and 1 + ε/2, so consumption at the bottom raises the critical radius by a fraction between ε/2 and ε.

Quasi-steady gas. P7 requires the diffusion time ℓ²/D to be short compared with the time a/G over which the radius changes. For a ≤ r_c, equations (A6), (A13) and (A14) give

(ℓ²/D)/(a/G) = 3ΩJ/(2 ε² v̄) = Ω c₀.   (A20)

For a > r_c, where ℓ = L, the ratio is smaller by the factor (r_c/a)². The condition is therefore Ωc₀ ≪ 1: the molar density of the precursor must be small compared with that of the film.

Fraction of wall collisions that react. The equilibrium relation (A3) treats the arriving and departing fluxes as equal, whereas they differ by J. Its condition is that s = 4J/(c v̄) be small. With (A13) and the profile (A14),

s = (8/3) ε²/(1 − z/ℓ)² = (8/3) a²/(ℓ − z)².   (A21)

At the mouth s = 8ε²/3. It reaches unity at the distance √(8/3) a from the front. The stretch over which P3 and P4 are carried to s ≥ 1 is thus the fraction √(8/3) ε of the supplied zone.

Hydrogen and hydrogen fluoride. By (A1) the flows of H₂ and HF are 3Φ and −6Φ. Each gas obeys (A6) with its own mean speed, which varies as the inverse square root of its molecular mass. The factor r³ is common to all three gases, so their pressure gradients are proportional to one another. Let Δ = p − c R_g T be the local drop in WF₆ pressure. Integrating from the mouth gives the partial pressures

P(H₂) = P₀(H₂) − 3 √[m(H₂)/m] Δ,
P(HF) = P₀(HF) + 6 √[m(HF)/m] Δ,   (A22)

where P₀ denotes the value at the mouth. Since Δ ≤ p, WF₆ is the reactant that runs out first provided that P₀(H₂) > 3 √[m(H₂)/m] p.

Free-molecular transport. P2 requires the mean free path λ of WF₆ to be large compared with the pore diameter. For hard spheres with a common collision diameter d in a Maxwellian mixture, kinetic theory gives

λ = k_B T/[π d² Σᵢ Pᵢ √(1 + m/mᵢ)],   (A23)

where the sum runs over the three gases, with partial pressures Pᵢ and molecular masses mᵢ. By (A22) the sum is linear in Δ. The shortest mean free path therefore occurs at one of the limits Δ = 0 and Δ = p.

A.8 Numerical illustration

Take a via of depth L = 50 µm at 350 °C (T = 623.15 K), with p = 200 Pa of WF₆ at the mouth. The molecular masses are 297.8 amu for WF₆, 2.016 amu for H₂ and 20.01 amu for HF. The following are assumed parameters of the model: a consumption flux J = 1.0 × 10⁻⁴ mol m⁻² s⁻¹, a film molar volume Ω = 10 cm³/mol and an initial radius r₀ = 1 µm. For the conditions of Section A.7 we further assume a collision diameter d = 0.4 nm, an H₂ pressure of 200 Pa at the mouth and no HF at the mouth. The results that follow are those of this model.

Equation (A2) gives c₀ = 0.0386 mol/m³ and v̄ = 210 m/s, and the film grows at G = 1.0 nm/s. From (A13), ε = 0.00430, and the critical radius (A12) is

r_c = 215 nm.

At these values, consumption at the bottom would raise r_c by 0.22 %. The ratio of time scales in (A20) is 3.9 × 10⁻⁷. The reacting fraction at the mouth is s = 4.9 × 10⁻⁵, and the stretch with s ≥ 1 makes up 0.70 % of the supplied zone. The H₂ pressure falls by at most 49.4 Pa, which is less than its value at the mouth, and the HF pressure rises to at most 311 Pa. The mean free path is 6.29 µm at Δ = 0 and 5.56 µm at Δ = p. The shorter of the two is 2.8 times the initial diameter and 13 times the diameter 2r_c. The ratio of λ to the pore diameter thus exceeds ten throughout the stage a ≤ r_c, in which the void takes its shape.

When deposition starts, the WF₆ pressure at the bottom is 191 Pa. It reaches zero at t_c = 785 s, when the sidewall carries a uniform film 785 nm thick. The front then climbs the via at 0.233 µm/s, and the mouth closes at t_f = 1000 s. The step coverage is 78.5 %. By (A17) and (A18), holding the seam radius to 100 nm at the same pressure and temperature would require J ≤ 2.17 × 10⁻⁵ mol m⁻² s⁻¹ and a deposition time of at least 4620 s. At the assumed flux, the via is left with a conical void of volume 2.42 µm³, or 1.54 % of its original volume, and with a residual seam radius of 215 nm.